# Elastic Dipole Tensor and Fixed-Cell versus Zero-Stress Defect Energies: test program

```python
"""
Result under test, for a neutral defect in a periodic supercell:
    P = -V (stress_defect - stress_host)          elastic dipole tensor
    E_fixed - E_zero = P:S:P / (2 V) + O(1/V^2)   formation energy difference
V: host volume of the cell at zero stress; S: host compliance (inverse of C);
E_fixed: atoms relaxed in the host cell; E_zero: atoms and cell relaxed.
Stress is (1/V) dE/d(strain), positive in tension.

Model: fcc crystal, nearest-neighbour Morse bonds, and a [110] pair of
oversized foreign atoms. All bonds have the same depth, also in the foreign
element's own crystal, so the energy counted from all bonds at their minimum
is the formation energy. Units: eV and angstrom.
Six-vectors are ordered xx, yy, zz, yz, xz, xy, with engineering shear strains.
"""
import itertools
from types import SimpleNamespace
import numpy as np
from scipy import constants
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import cg

DEPTH = 1.2        # Morse bond depth, eV
ALPHA = 1.6        # Morse inverse width, 1/angstrom
R0 = 2.7           # host bond length, angstrom
MISFIT = 0.2       # extra rest length of a foreign-foreign bond, angstrom
TEMPERATURE = 300.0
FILM_STRESS_GPA = 1.0
MAIN = 3           # cubic cells per edge in the main example

GPA = constants.e * 1e30 / 1e9          # 1 eV/angstrom^3 in GPa
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
KT = constants.k * TEMPERATURE / constants.e
EYE = np.eye(3)
AXES = np.arange(3)
ISO = np.array([1.0, 1, 1, 0, 0, 0])
HALF_SHELL = np.array([[1, 1, 0], [1, -1, 0], [1, 0, 1],
                       [1, 0, -1], [0, 1, 1], [0, 1, -1]])


def build_cell(n, with_defect):
    grid = np.array([s for s in itertools.product(range(2 * n), repeat=3)
                     if sum(s) % 2 == 0])
    count = len(grid)
    index = np.full((2 * n,) * 3, -1)
    index[tuple(grid.T)] = np.arange(count)
    left = np.repeat(np.arange(count), 6)
    steps = np.tile(HALF_SHELL, (count, 1))
    right = index[tuple(((grid[left] + steps) % (2 * n)).T)]
    foreign = np.zeros(count)
    if with_defect:
        foreign[index[0, 0, 0]] = 1.0
        foreign[index[1, 1, 0]] = 1.0
    rest = R0 + 0.5 * MISFIT * (foreign[left] + foreign[right])
    return SimpleNamespace(count=count, left=left, right=right, rest=rest,
                           links=steps * R0 / np.sqrt(2),
                           volume=count * R0**3 / np.sqrt(2))


def tensor(strain6):
    xx, yy, zz, yz, xz, xy = strain6
    return np.array([[xx, xy / 2, xz / 2], [xy / 2, yy, yz / 2],
                     [xz / 2, yz / 2, zz]])


def bond_state(cell, strain6, shift):
    vec = cell.links @ (EYE + tensor(strain6))
    vec = vec + shift[cell.right] - shift[cell.left]
    length = np.linalg.norm(vec, axis=1)
    x = np.exp(-ALPHA * (length - cell.rest))
    energy = np.sum(DEPTH * (1 - x)**2)
    slope = 2 * DEPTH * ALPHA * (1 - x) * x
    curvature = 2 * DEPTH * ALPHA**2 * (2 * x**2 - x)
    return vec, length, energy, slope, curvature


def hessian(cell, strain6, shift):
    vec, length, _, slope, curvature = bond_state(cell, strain6, shift)
    unit = vec / length[:, None]
    along = unit[:, :, None] * unit[:, None, :]
    block = (curvature[:, None, None] * along
             + (slope / length)[:, None, None] * (EYE - along))
    rows, cols, vals = [], [], []
    a, b = cell.left, cell.right
    for p, q, sign in ((a, a, 1), (b, b, 1), (a, b, -1), (b, a, -1)):
        row = 3 * p[:, None, None] + AXES[:, None]
        col = 3 * q[:, None, None] + AXES
        rows.append(np.broadcast_to(row, block.shape).ravel())
        cols.append(np.broadcast_to(col, block.shape).ravel())
        vals.append(sign * block.ravel())
    size = 3 * cell.count
    return coo_matrix((np.concatenate(vals),
                       (np.concatenate(rows), np.concatenate(cols))),
                      shape=(size, size)).tocsr()


def relax(cell, strain6, start=None):
    """Relax atoms at fixed strain; return energy, dE/dstrain and shifts."""
    shift = np.zeros((cell.count, 3)) if start is None else start.copy()
    for _ in range(40):
        vec, length, energy, slope, _ = bond_state(cell, strain6, shift)
        pull = (slope / length)[:, None] * vec
        grad = np.zeros((cell.count, 3))
        np.add.at(grad, cell.right, pull)
        np.add.at(grad, cell.left, -pull)
        if np.abs(grad).max() < 1e-10:
            break
        step, _ = cg(hessian(cell, strain6, shift), -grad.ravel())
        shift = shift + step.reshape(-1, 3)
    else:
        raise RuntimeError("atomic relaxation did not converge")
    virial = pull.T @ vec
    g = virial @ np.linalg.inv(EYE + tensor(strain6))
    g = 0.5 * (g + g.T)
    grad6 = np.array([g[0, 0], g[1, 1], g[2, 2], g[1, 2], g[0, 2], g[0, 1]])
    return SimpleNamespace(energy=energy, grad6=grad6, shift=shift)


def host_stiffness(base):
    """6x6 stiffness by central differences of the host strain gradient."""
    cell, h = build_cell(2, False), 1e-4
    columns = []
    for unit in np.eye(6):
        up = relax(cell, base + h * unit).grad6
        down = relax(cell, base - h * unit).grad6
        columns.append((up - down) / (2 * h * cell.volume))
    return np.array(columns).T


def relax_cell(cell, stiffness, start):
    strain6, shift = np.zeros(6), start
    for _ in range(40):
        state = relax(cell, strain6, shift)
        if np.abs(state.grad6).max() < 1e-8:
            return state, strain6
        shift = state.shift
        strain6 = strain6 - np.linalg.solve(stiffness,
                                            state.grad6 / cell.volume)
    raise RuntimeError("cell relaxation did not converge")


def elastic_energy(dipole, stiffness, volume):
    return dipole @ np.linalg.solve(stiffness, dipole) / (2 * volume)


def cubic_stiffness(c11, c12, c44):
    c = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    c[:3, :3] += c12
    return c


# Host stiffness: differences of the energy gradient against the lattice formula
C = host_stiffness(np.zeros(6))
spring = 2 * DEPTH * ALPHA**2
c11, c12, c44 = C[0, 0], C[0, 1], C[3, 3]
bulk = (c11 + 2 * c12) / 3
half = spring / (np.sqrt(2) * R0)
assert np.allclose(C, cubic_stiffness(2 * half, half, half), atol=1e-4)

# Fixed-cell and zero-stress relaxations for several cell sizes
runs = []
for n in (2, 3, 4, 5, 6):
    cell = build_cell(n, True)
    fixed = relax(cell, np.zeros(6))
    free, strain = relax_cell(cell, C, fixed.shift)
    host_grad = relax(build_cell(n, False), np.zeros(6)).grad6
    dipole = -(fixed.grad6 - host_grad)
    gap = fixed.energy - free.energy
    formula = elastic_energy(dipole, C, cell.volume)
    runs.append(SimpleNamespace(
        n=n, count=cell.count, volume=cell.volume, fixed=fixed.energy,
        free=free.energy, strain=strain, dipole=dipole, gap=gap,
        formula=formula, scaled_error=(1 - formula / gap) * cell.count))
main = next(r for r in runs if r.n == MAIN)
big, last = runs[-2], runs[-1]

# Dipole from stress against strain derivatives of re-relaxed energies
defect, host = build_cell(MAIN, True), build_cell(MAIN, False)


def formation(strain6):
    return relax(defect, strain6).energy - relax(host, strain6).energy


h = 1e-4
dipole_fd = np.array([-(formation(h * u) - formation(-h * u)) / (2 * h)
                      for u in np.eye(6)])
assert np.allclose(dipole_fd, main.dipole, atol=1e-3)

# Energy difference: leading coefficient, exponent and order of the remainder
assert all(r.gap > 0 for r in runs)
exponent = (np.log(last.gap / runs[2].gap)
            / np.log(last.volume / runs[2].volume))
assert abs(exponent + 1) < 0.05
assert abs(last.formula / last.gap - 1) < 0.02
assert (abs(last.scaled_error - big.scaled_error)
        < 0.15 * max(1.0, abs(last.scaled_error)))
half_work = 0.5 * main.dipole @ main.strain
assert abs(half_work / main.gap - 1) < 0.01

# Relaxation volume from the relaxed cell against tr P / (3B)
relax_volume = last.volume * (np.linalg.det(EYE + tensor(last.strain)) - 1)
relax_volume_formula = last.dipole[:3].sum() / (3 * bulk)
assert abs(relax_volume / relax_volume_formula - 1) < 0.02

# Both energies extrapolate to the same dilute limit
inverse = [1 / r.count for r in runs[2:]]
limit_fixed = np.polyfit(inverse, [r.fixed for r in runs[2:]], 2)[-1]
limit_free = np.polyfit(inverse, [r.free for r in runs[2:]], 2)[-1]
assert abs(limit_fixed - limit_free) < 2e-4

# Split of the elastic energy in a cubic host
trace = main.dipole[:3].sum()
part_volume = trace**2 / (9 * bulk) / (2 * main.volume)
part_diagonal = (np.sum((main.dipole[:3] - trace / 3)**2) / (c11 - c12)
                 / (2 * main.volume))
part_shear = np.sum(main.dipole[3:]**2) / c44 / (2 * main.volume)
assert np.isclose(part_volume + part_diagonal + part_shear, main.formula,
                  rtol=1e-5)

# Lattice constant wrong by 0.1 percent: raw and host-corrected dipoles
wrong = 1e-3
raw_grad = relax(defect, wrong * ISO).grad6
host_wrong = relax(host, wrong * ISO).grad6
raw_trace = -raw_grad[:3].sum()
corrected_trace = -(raw_grad - host_wrong)[:3].sum()
assert abs(corrected_trace / trace - 1) < 0.05
assert abs(raw_trace / trace - 1) > 0.3

# Film stress: direct energy shift against the linear coupling -P:strain
film = np.array([1.0, 1, 0, 0, 0, 0]) * FILM_STRESS_GPA / GPA
film_strain = np.linalg.solve(C, film)
film_shift = formation(film_strain) - formation(np.zeros(6))
film_linear = -main.dipole @ film_strain
assert abs(film_shift / film_linear - 1) < 0.05


# Classical vibrations; the three uniform translations are left out
def vibration(cell, e):
    state = relax(cell, e * ISO)
    modes = np.linalg.eigvalsh(hessian(cell, e * ISO, state.shift).toarray())
    return 0.5 * KT * np.sum(np.log(modes[3:]))


d = 1e-3
thermal_strain = (-(vibration(host, d) - vibration(host, -d)) / (2 * d)
                  / (9 * bulk * host.volume))
hot = thermal_strain * ISO
thermal_shift = formation(hot) - formation(np.zeros(6))


def vibration_of_defect(e):
    return vibration(defect, e) - vibration(host, e)


vib_energy = vibration_of_defect(thermal_strain)
vib_trace = -(vibration_of_defect(thermal_strain + d)
              - vibration_of_defect(thermal_strain - d)) / (2 * d)
hot_dipole = -(relax(defect, hot).grad6 - relax(host, hot).grad6)
hot_dipole = hot_dipole + ISO * vib_trace / 3
hot_gap = elastic_energy(hot_dipole, host_stiffness(hot), main.volume)

# Rough elastic constants of iridium (GPa) in place of the model's
ROUGH_IRIDIUM = (600.0, 250.0, 260.0)
rough_gap = elastic_energy(main.dipole,
                           cubic_stiffness(*ROUGH_IRIDIUM) / GPA, main.volume)

print(f"Morse depth {DEPTH} eV, inverse width {ALPHA} 1/A")
print(f"host bond {R0} A, lattice constant {R0 * np.sqrt(2):.4f} A")
print(f"rest length foreign-host {R0 + MISFIT / 2:.2f} A, "
      f"foreign-foreign {R0 + MISFIT:.2f} A")
print(f"bond spring constant {spring:.3f} eV/A^2")
print(f"host binding energy {6 * DEPTH:.2f} eV per atom")
print(f"C11 {c11:.4f}, C12 {c12:.4f}, C44 {c44:.4f} eV/A^3")
print(f"bulk modulus {bulk:.4f} eV/A^3 = {bulk * GPA:.0f} GPa")
print(f"MAIN CELL: {main.count} atoms, volume {main.volume:.1f} A^3")
res = -main.dipole / main.volume
print(f"residual stress xx {res[0]:.5f}, zz {res[2]:.5f}, "
      f"xy {res[5]:.5f} eV/A^3")
print(f"mean residual stress {res[:3].mean() * GPA:.3f} GPa")
print(f"P from stress: xx {main.dipole[0]:.4f}, yy {main.dipole[1]:.4f}, "
      f"zz {main.dipole[2]:.4f}, xy {main.dipole[5]:.4f} eV")
print(f"P from energies: xx {dipole_fd[0]:.4f}, yy {dipole_fd[1]:.4f}, "
      f"zz {dipole_fd[2]:.4f}, xy {dipole_fd[5]:.4f} eV")
print(f"trace of P {trace:.3f} eV")
print(f"relaxed strain xx {main.strain[0]:.6f}, zz {main.strain[2]:.6f}, "
      f"tensor xy {main.strain[5] / 2:.6f}")
print(f"E_fixed {main.fixed:.5f} eV, E_zero {main.free:.5f} eV")
print(f"difference, direct {main.gap:.5f} eV = "
      f"{main.gap / HARTREE:.6f} hartree")
print(f"difference, P:S:P/(2V) {main.formula:.5f} eV")
print(f"difference, P:strain/2 {half_work:.5f} eV")
print(f"parts: volume {part_volume:.5f}, diagonal {part_diagonal:.5f}, "
      f"shear {part_shear:.5f} eV")
print("SIZES: atoms, E_fixed, E_zero, direct diff, formula (eV)")
for r in runs:
    print(f"  {r.count:4d} {r.fixed:.5f} {r.free:.5f} "
          f"{r.gap:.6f} {r.formula:.6f}")
print("SIZES: atoms, trace P (eV), V*diff (eV A^3), N*(1-formula/direct)")
for r in runs:
    print(f"  {r.count:4d} {r.dipole[:3].sum():.3f} "
          f"{r.volume * r.gap:.3f} {r.scaled_error:.3f}")
print(f"exponent of diff in V, {runs[2].count} to {last.count} atoms: "
      f"{exponent:.4f}")
print(f"dilute limit from E_fixed {limit_fixed:.4f}, "
      f"from E_zero {limit_free:.4f} eV")
print(f"relaxation volume, {last.count} atoms: direct {relax_volume:.3f}, "
      f"trP/(3B) {relax_volume_formula:.3f} A^3")
print(f"lattice constant too large by {100 * wrong:.1f} percent, main cell:")
print(f"  trace P raw {raw_trace:.2f}, host subtracted "
      f"{corrected_trace:.2f} eV")
print("NEGLECTED EFFECTS, main cell")
print(f"thermal strain of host at {TEMPERATURE:.0f} K: {thermal_strain:.5f}")
print(f"shift of E_fixed by thermal expansion {thermal_shift:.4f} eV")
print(f"vibrational formation free energy {vib_energy:.4f} eV")
print(f"difference estimated at {TEMPERATURE:.0f} K: {hot_gap:.5f} eV")
print("rough iridium C11, C12, C44: "
      + ", ".join(f"{c:.0f}" for c in ROUGH_IRIDIUM) + " GPa")
print(f"difference with these constants {rough_gap:.5f} eV")
print(f"biaxial film stress {FILM_STRESS_GPA:.0f} GPa shifts E_fixed by "
      f"{film_shift:.4f} eV")
print(f"  linear coupling -P:strain gives {film_linear:.4f} eV")
print("PASS")
```

Printed output:

```
Morse depth 1.2 eV, inverse width 1.6 1/A
host bond 2.7 A, lattice constant 3.8184 A
rest length foreign-host 2.80 A, foreign-foreign 2.90 A
bond spring constant 6.144 eV/A^2
host binding energy 7.20 eV per atom
C11 3.2181, C12 1.6091, C44 1.6091 eV/A^3
bulk modulus 2.1454 eV/A^3 = 344 GPa
MAIN CELL: 108 atoms, volume 1503.1 A^3
residual stress xx -0.01069, zz -0.01034, xy -0.00018 eV/A^3
mean residual stress -1.694 GPa
P from stress: xx 16.0682, yy 16.0682, zz 15.5468, xy 0.2685 eV
P from energies: xx 16.0682, yy 16.0682, zz 15.5468, xy 0.2685 eV
trace of P 47.683 eV
relaxed strain xx 0.001698, zz 0.001485, tensor xy 0.000055
E_fixed 0.64389 eV, E_zero 0.60519 eV
difference, direct 0.03871 eV = 0.001422 hartree
difference, P:S:P/(2V) 0.03922 eV
difference, P:strain/2 0.03884 eV
parts: volume 0.03917, diagonal 0.00004, shear 0.00001 eV
SIZES: atoms, E_fixed, E_zero, direct diff, formula (eV)
    32 0.68951 0.55960 0.129907 0.135824
   108 0.64389 0.60519 0.038705 0.039222
   256 0.63320 0.61685 0.016349 0.016441
   500 0.62948 0.62111 0.008375 0.008399
   864 0.62786 0.62301 0.004848 0.004856
SIZES: atoms, trace P (eV), V*diff (eV A^3), N*(1-formula/direct)
    32 48.291 57.858 -1.457
   108 47.683 58.180 -1.441
   256 47.532 58.253 -1.437
   500 47.478 58.280 -1.435
   864 47.455 58.292 -1.434
exponent of diff in V, 256 to 864 atoms: -0.9994
dilute limit from E_fixed 0.6256, from E_zero 0.6256 eV
relaxation volume, 864 atoms: direct 7.366, trP/(3B) 7.373 A^3
lattice constant too large by 0.1 percent, main cell:
  trace P raw 18.26, host subtracted 47.09 eV
NEGLECTED EFFECTS, main cell
thermal strain of host at 300 K: 0.00148
shift of E_fixed by thermal expansion -0.0701 eV
vibrational formation free energy 0.0592 eV
difference estimated at 300 K: 0.03838 eV
rough iridium C11, C12, C44: 600, 250, 260 GPa
difference with these constants 0.03676 eV
biaxial film stress 1 GPa shifts E_fixed by -0.0319 eV
  linear coupling -P:strain gives -0.0322 eV
PASS
```
